# Gaussian barrier spread in a Schottky contact and its recovery from currents: verification in Python

```python
"""Schottky contact made of parallel patches with Gaussian barrier heights.

Result under test: the barrier extracted from the total thermionic current is
    apparent = mean - sigma^2 / (2 k T),
and a fit of current against temperature returns mean and sigma.
mean, sigma : mean and standard deviation of the barrier height (eV)
beta        : 1/(k T) in 1/eV;  bias : forward voltage (V)
richardson  : Richardson constant, A/(cm^2 K^2);  area : contact area (cm^2)
Synthetic currents are sums over randomly drawn patches, plus meter noise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.stats import norm

k_ev = sc.k / sc.e
mean, sigma = 0.80, 0.040
richardson, area, bias = 112.0, 0.01, 0.15
patch_um, noise, repeats = 2.0, 0.01, 200
patches = int(round(area * 1e8 / patch_um**2))
temps = np.arange(200.0, 351.0, 25.0)
beta = 1 / (k_ev * temps)


def log_average(b, mu, s, floor=-np.inf):
    """Log of the mean Boltzmann factor, by quadrature over the barriers."""
    phi = np.linspace(max(mu - 16 * s, floor), mu + 10 * s, 40001)
    weight = np.exp(-(phi - mu)**2 / (2 * s**2))
    top = trapezoid(weight * np.exp(-b * (phi - mu)), phi)
    return np.log(top / trapezoid(weight, phi)) - b * mu


def prefactor(t):
    """Current (A) that a uniform contact of zero barrier would carry."""
    return area * richardson * t**2 * np.expm1(bias / (k_ev * t))


def fit(log_current, free_constant):
    """Least squares in ln I; returns mean, sigma^2 and optional constant."""
    y = np.log(prefactor(temps)) - log_current.T if log_current.ndim == 1 \
        else (np.log(prefactor(temps)) - log_current).T
    columns = [beta, -beta**2 / 2]
    if free_constant:
        columns.append(-np.ones_like(beta))
    return np.linalg.lstsq(np.array(columns).T, y, rcond=None)[0]


# --- Averages from quadrature against the derived formulas ---
for mu, s, t in [(0.8, 0.04, 200), (0.8, 0.04, 350), (0.9, 0.10, 250)]:
    b = 1 / (k_ev * t)
    assert abs(-log_average(b, mu, s) / b - (mu - s**2 * b / 2)) < 1e-8

cold = beta[0]
phi = np.linspace(mean - 16 * sigma, mean + 10 * sigma, 40001)
share = np.exp(-(phi - mean)**2 / (2 * sigma**2) - cold * (phi - mean))
share /= trapezoid(share, phi)
dominant = trapezoid(phi * share, phi)
width = np.sqrt(trapezoid((phi - dominant)**2 * share, phi))
assert abs(dominant - (mean - sigma**2 * cold)) < 1e-8
assert abs(width - sigma) < 1e-8

b_mid, step = 1 / (k_ev * 275.0), 0.01
activation = -(log_average(b_mid + step, mean, sigma)
               - log_average(b_mid - step, mean, sigma)) / (2 * step)
intercept = np.exp(log_average(b_mid, mean, sigma) + activation * b_mid)
assert abs(activation - (mean - sigma**2 * b_mid)) < 1e-7
assert abs(intercept / np.exp(-(sigma * b_mid)**2 / 2) - 1) < 1e-5

# Cutoff of the distribution at zero barrier, for a deliberately broad case
s_wide = 0.15
cut = (-cold * mean + (s_wide * cold)**2 / 2
       + norm.logcdf((mean - s_wide**2 * cold) / s_wide)
       - norm.logcdf(mean / s_wide))
assert abs(log_average(cold, mean, s_wide, 0.0) - cut) < 1e-4
assert cut < -cold * mean + (s_wide * cold)**2 / 2 - 1

# --- Synthetic contacts: explicit patch sums and meter noise ---
rng = np.random.default_rng(12345)
patch_mean = np.empty((repeats, len(temps)))
for r in range(repeats):
    barriers = mean + sigma * rng.standard_normal(patches)
    patch_mean[r] = [np.exp(-b * barriers).mean() for b in beta]
meter = 1 + noise * rng.standard_normal(patch_mean.shape)
currents = prefactor(temps) * patch_mean * meter
fluct = np.sqrt(np.expm1((sigma * beta)**2) / patches)
seen = patch_mean.std(axis=0, ddof=1) / patch_mean.mean(axis=0)
warm = list(temps).index(300.0)
assert abs(seen[warm] / fluct[warm] - 1) < 0.2

two = fit(np.log(currents), False)
three = fit(np.log(currents), True)
for result in (two, three):
    for row, truth in zip(result[:2], (mean, sigma**2)):
        scatter = row.std(ddof=1)
        assert abs(row.mean() - truth) < 4 * scatter / np.sqrt(repeats)
        assert abs(row[0] - truth) < 4 * scatter
apparent = np.log(prefactor(temps) / currents[0]) / beta
formula = mean - sigma**2 * beta / 2

# --- Neglected effects, as changes of ln I in noise-free data ---
clean = np.log(prefactor(temps)) + np.array(
    [log_average(b, mean, sigma) for b in beta])
for free in (False, True):
    assert np.allclose(fit(clean, free)[:2], [mean, sigma**2], atol=1e-7)

doping, eps = 1e16, 11.7 * sc.epsilon_0      # doping in cm^-3
mass, resistance, lifetime = 0.26 * sc.m_e, 2.0, 1e-6
gamma, offset = 2e-4, 0.5                    # eV/K and K


def band_states(t):
    return 2.8e19 * (t / 300)**1.5


def bending(t, v):
    """Band bending (V) under a patch with the mean barrier."""
    return mean - k_ev * t * np.log(band_states(t) / doping) - v


def peak_field(t, v):
    return np.sqrt(2 * sc.e * doping * 1e6 * bending(t, v) / eps)


def image_lowering(t, v):
    return np.sqrt(sc.e * peak_field(t, v) / (4 * np.pi * eps))


depletion = np.sqrt(2 * eps * bending(temps, bias) / (sc.e * doping * 1e6))
ideal = np.exp(clean)
actual = ideal.copy()
for _ in range(100):
    actual = ideal * np.expm1(beta * (bias - actual * resistance)) \
        / np.expm1(beta * bias)
image = beta * (image_lowering(temps, bias) - image_lowering(300.0, 0.0))
field = peak_field(temps, bias)
x_top = np.sqrt(sc.e / (16 * np.pi * eps * field))
omega = np.sqrt(2 * sc.e * field / x_top / mass)
a_tunnel = sc.hbar * omega / (2 * sc.k * temps)
assert a_tunnel.max() < np.pi
tunnel = a_tunnel / np.sin(a_tunnel)


def tunnel_integrand(u, a):
    """Energy u in kT from the top; parabolic-barrier transmission."""
    return np.exp(-u - np.logaddexp(0, -np.pi * u / a))


a0 = a_tunnel[0]
numeric = (quad(tunnel_integrand, -40, 0, args=(a0,))[0]
           + quad(tunnel_integrand, 0, 40, args=(a0,))[0])
assert abs(numeric / tunnel[0] - 1) < 1e-6

gap = 1.12 - 2.5e-4 * (temps - 300)
intrinsic = np.sqrt(band_states(temps) * 3e19 * (temps / 300)**1.5) \
    * np.exp(-gap * beta / 2)
recomb = area * sc.e * intrinsic * depletion * 100 / (2 * lifetime) \
    * np.exp(beta * bias / 2)
shifted = np.array([np.log(prefactor(t)) + log_average(
    1 / (k_ev * t), mean, sigma) for t in temps + offset])
effects = {
    "series resistance": np.log(actual / ideal),
    "image-force change": image,
    "tunnelling at top": np.log(tunnel),
    "recombination": np.log1p(recomb / ideal),
    "true A* is half": np.full(len(temps), -np.log(2.0)),
    "mean falls with T": beta * gamma * (temps - 300),
    "T reads 0.5 K low": shifted - clean,
}
drift = clean + effects["mean falls with T"]
assert fit(drift, False)[1] < 0
drift3 = fit(drift, True)
assert np.allclose(drift3[:2], [mean + 300 * gamma, sigma**2], atol=1e-7)
assert abs(drift3[2] - gamma / k_ev) < 1e-5

# Strip beside a straight patch edge where the low barrier is pinched off
deficit, psi, w = sigma**2 * cold, bending(200.0, bias), depletion[0]
strip = deficit * w / (2 * np.pi * psi)
depth = np.linspace(1e-5, 1, 100001) * w
for factor, pinched in ((0.8, True), (1.2, False)):
    profile = psi * (1 - depth / w)**2 - deficit * (
        0.5 + np.arctan(factor * strip / depth) / np.pi)
    assert (profile.max() > psi - deficit) == pinched

# --- Report ---
print(f"input mean {mean:.3f} eV, sigma {sigma*1e3:.1f} meV, "
      f"sigma^2 {sigma**2*1e6:.0f} meV^2")
print(f"A* {richardson:.0f} A/(cm^2 K^2), area {area*100:.1f} mm^2, "
      f"bias {bias:.2f} V")
print(f"patch width {patch_um:.1f} um, patches {patches}, "
      f"meter noise {noise*100:.1f} %")
print("T(K)  kT(meV)  I(A)  apparent(eV)  formula(eV)  lowering(meV)")
for i, t in enumerate(temps):
    print(f"{t:.0f}  {1e3/beta[i]:.3f}  {currents[0, i]:.4e}  "
          f"{apparent[i]:.5f}  {formula[i]:.5f}  "
          f"{(mean-formula[i])*1e3:.2f}")
print(f"200 K: dominant barrier {dominant:.4f} eV, "
      f"its spread {width*1e3:.2f} meV")
print(f"275 K: Richardson slope {activation:.4f} eV, "
      f"apparent barrier {mean-sigma**2*b_mid/2:.4f} eV")
print(f"275 K: Richardson intercept / true A* = {intercept:.4f}")
print(f"patch fluctuation of I: 200 K {fluct[0]*100:.2f} %, "
      f"300 K {fluct[warm]*100:.3f} %")
print(f"same, seen in {repeats} contacts: 200 K {seen[0]*100:.2f} %, "
      f"300 K {seen[warm]*100:.3f} %")
for label, result in (("known A*", two), ("free A*", three)):
    m, v = result[:2]
    print(f"{label}, one data set: mean {m[0]:.5f} eV, "
          f"sigma^2 {v[0]*1e6:.1f} meV^2")
    print(f"  sigma {np.sqrt(v[0])*1e3:.2f} meV")
    print(f"  scatter: mean {m.std(ddof=1)*1e3:.2f} meV, "
          f"sigma^2 {v.std(ddof=1)*1e6:.1f} meV^2")
    print(f"  average of {repeats}: mean {m.mean():.5f} eV, "
          f"sigma^2 {v.mean()*1e6:.1f} meV^2")
print(f"free A*, one data set: fitted A* / true A* "
      f"{np.exp(three[2, 0]):.3f}")
print(f"free A*: scatter of ln(A*) {three[2].std(ddof=1):.3f}")
print(f"rough inputs: doping {doping:.0e} cm^-3, "
      f"resistance {resistance:.1f} ohm")
print(f"  lifetime {lifetime*1e6:.1f} us, tunnelling mass "
      f"{mass/sc.m_e:.2f} m_e, barrier drift {gamma*1e3:.2f} meV/K")
print("effect: dlnI at 200 K, 350 K | known A*: mean(eV), "
      "sigma^2(meV^2) | free A*: same")
for name, change in effects.items():
    p, f = fit(clean + change, False), fit(clean + change, True)
    print(f"{name}: {change[0]:.4f}, {change[-1]:.4f} | {p[0]:.4f}, "
          f"{p[1]*1e6:.0f} | {f[0]:.4f}, {f[1]*1e6:.0f}")
print(f"image lowering at bias: 200 K "
      f"{image_lowering(200.0, bias)*1e3:.2f} meV, "
      f"350 K {image_lowering(350.0, bias)*1e3:.2f} meV")
print(f"200 K: band bending {psi:.3f} eV, depletion width {w*1e6:.3f} um")
print(f"200 K: pinched strip {strip*1e9:.2f} nm, "
      f"area share {4*strip/(patch_um*1e-6)*100:.2f} %")
print(f"200 K: dominant barrier above flat band by "
      f"{(psi-deficit)/sigma:.1f} sigma")
print(f"Fermi level below band edge: 200 K "
      f"{np.log(band_states(200.0)/doping):.2f} kT")
print("PASS")
```

Running it gives:

```
input mean 0.800 eV, sigma 40.0 meV, sigma^2 1600 meV^2
A* 112 A/(cm^2 K^2), area 1.0 mm^2, bias 0.15 V
patch width 2.0 um, patches 250000, meter noise 1.0 %
T(K)  kT(meV)  I(A)  apparent(eV)  formula(eV)  lowering(meV)
200  17.235  2.6604e-11  0.75424  0.75358  46.42
225  19.389  1.2769e-09  0.75928  0.75874  41.26
250  21.543  3.0115e-08  0.76341  0.76287  37.13
275  23.698  4.2337e-07  0.76662  0.76624  33.76
300  25.852  3.9077e-06  0.76968  0.76905  30.95
325  28.006  2.7222e-05  0.77140  0.77144  28.56
350  30.161  1.4062e-04  0.77408  0.77348  26.52
200 K: dominant barrier 0.7072 eV, its spread 40.00 meV
275 K: Richardson slope 0.7325 eV, apparent barrier 0.7662 eV
275 K: Richardson intercept / true A* = 0.2406
patch fluctuation of I: 200 K 2.95 %, 300 K 0.631 %
same, seen in 200 contacts: 200 K 2.63 %, 300 K 0.637 %
known A*, one data set: mean 0.79993 eV, sigma^2 1575.4 meV^2
  sigma 39.69 meV
  scatter: mean 0.70 meV, sigma^2 37.0 meV^2
  average of 200: mean 0.79998 eV, sigma^2 1599.6 meV^2
free A*, one data set: mean 0.79884 eV, sigma^2 1551.5 meV^2
  sigma 39.39 meV
  scatter: mean 6.48 meV, sigma^2 149.9 meV^2
  average of 200: mean 0.79976 eV, sigma^2 1594.7 meV^2
free A*, one data set: fitted A* / true A* 0.976
free A*: scatter of ln(A*) 0.140
rough inputs: doping 1e+16 cm^-3, resistance 2.0 ohm
  lifetime 1.0 us, tunnelling mass 0.26 m_e, barrier drift 0.20 meV/K
effect: dlnI at 200 K, 350 K | known A*: mean(eV), sigma^2(meV^2) | free A*: same
series resistance: -0.0000, -0.0095 | 0.8003, 1611 | 0.7969, 1537
image-force change: -0.0418, -0.0704 | 0.8037, 1704 | 0.7976, 1573
tunnelling at top: 0.1227, 0.0324 | 0.8005, 1692 | 0.8006, 1693
recombination: 0.0035, 0.0006 | 0.8000, 1603 | 0.8001, 1604
true A* is half: -0.6931, -0.6931 | 0.8312, 2278 | 0.8000, 1600
mean falls with T: -1.1605, 0.3316 | 0.7555, -671 | 0.8600, 1600
T reads 0.5 K low: 0.0856, 0.0310 | 0.7998, 1643 | 0.7995, 1637
image lowering at bias: 200 K 22.26 meV, 350 K 20.85 meV
200 K: band bending 0.524 eV, depletion width 0.260 um
200 K: pinched strip 7.34 nm, area share 1.47 %
200 K: dominant barrier above flat band by 10.8 sigma
Fermi level below band edge: 200 K 7.33 kT
PASS
```
